**Dissolution rate against deprotected fraction: cooperative removal with developer transport**

The program studies the rate R = Rmin + Rmax(1+a)xⁿ/(a+xⁿ), where x is the deprotected fraction, n the effective number of groups that must be converted together, a the ratio of transport to reaction coefficient, and Rmin a background rate. It asserts that counts on random chains agree with the window probabilities for independent and for block conversion, and that a time-dependent diffusion layer with a reacting surface settles to the derived surface concentration and flux. Numerical differentiation, maximization and root finding are asserted to agree with the formulas for the logarithmic slope, the steepest point, the inverse relation, the clearing dose and the contrast. For first-order deprotection, the slope g = d ln x/d ln E, with E the dose, is asserted to stay below 1 on the sampled doses; a second-order case is asserted to exceed 1. In the example with n = 12, the rate rises about 1500-fold between x = 0.3 and x = 0.6, where a proportional law gives a factor of 2. The contrast is 7.25, against 0.62 for a proportional resist that clears at the same dose. All parameters are round model values and describe no particular material.

## Numerical check

```python
# Result under test: dissolution rate of a resist against deprotected fraction x,
#   R(x) = Rmin + Rmax*(1+a)*x**n/(a + x**n),
# for cooperative removal (n converted groups) in series with steady developer
# diffusion, assuming that the surface keeps the removable fraction x**n;
# compared with the proportional law R = P*x.
# a: transport coefficient / reaction coefficient; s = dlnR/dlnx;
# E: dose; acid h = 1-exp(-C*E); x = 1-exp(-K*h); g = dlnx/dlnE;
# contrast = -d(remaining thickness fraction)/dlnE at the clearing dose.
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

n = 12
x_steep = 0.6
r_max, r_min = 100.0, 0.01          # nm/s
film, dev_time = 60.0, 30.0         # nm, s
C, K = 0.05, 2.0                    # cm^2/mJ, dimensionless
a = x_steep**n * (n + 1) / (n - 1)


def rate(x):
    return r_min + r_max * (1 + a) * x**n / (a + x**n)


def log_slope(x):
    return (rate(x) - r_min) / rate(x) * n * a / (a + x**n)


def conversion_for(r):
    q = (r - r_min) / r_max
    return (a * q / (1 + a - q))**(1 / n)


# Random chains: fraction of windows of four neighbours fully converted.
rng = np.random.default_rng(7)
window, sites, exposure = 4, 2_000_000, 0.5
x_chain = 1 - np.exp(-exposure)


def full_windows(converted):
    hit = np.ones(len(converted) - window + 1, dtype=bool)
    for k in range(window):
        hit &= converted[k:k + len(hit)]
    return hit.mean()


single = rng.exponential(size=sites) < exposure
blocks = np.repeat(rng.exponential(size=sites // window) < exposure, window)
frac_single, frac_block = full_windows(single), full_windows(blocks)
form_single = x_chain**window
form_block = x_chain / window + (1 - 1 / window) * x_chain**2
# Tolerances are several sampling standard errors.
assert abs(single.mean() - x_chain) < 0.003
assert abs(blocks.mean() - x_chain) < 0.004
assert abs(frac_single - form_single) < 0.001
assert abs(frac_block - form_block) < 0.004


# Diffusion layer of unit thickness, unit diffusivity and unit bulk
# concentration, with a reacting surface, followed in time to steady state.
def surface_concentration(x, cells=20):
    step = 1 / cells
    k_surface = x**n / a
    matrix = np.zeros((cells, cells))
    source = np.zeros(cells)
    source[0] = 1 / step**2
    for i in range(cells - 1):
        matrix[i, i] = -2 / step**2
        matrix[i, i + 1] = 1 / step**2
        if i > 0:
            matrix[i, i - 1] = 1 / step**2
    matrix[-1, -2] = 2 / step**2
    matrix[-1, -1] = -2 / step**2 - 2 * k_surface / step
    sol = solve_ivp(lambda t, c: matrix @ c + source, (0, 20),
                    np.zeros(cells), method="Radau",
                    jac=matrix, rtol=1e-8, atol=1e-11)
    assert sol.success
    return sol.y[-1, -1]


flux_full = surface_concentration(1.0) / a
for x in (0.3, 0.5, 0.6, 0.8):
    c_surface = surface_concentration(x)
    flux = c_surface * x**n / a
    assert abs(c_surface / (a / (a + x**n)) - 1) < 1e-5
    assert abs(flux / flux_full / ((rate(x) - r_min) / r_max) - 1) < 1e-5

# Logarithmic slope, steepest point and inversion.
eps = 1e-4
for x in (0.2, 0.3, 0.45, 0.6, 0.9):
    numeric = np.log(rate(x * np.exp(eps)) / rate(x * np.exp(-eps))) / (2 * eps)
    assert abs(numeric - log_slope(x)) < 1e-4
    assert numeric < n
steep = minimize_scalar(lambda x: -(rate(x + eps) - rate(x - eps)) / (2 * eps),
                        bounds=(0.3, 0.95), method="bounded",
                        options={"xatol": 1e-8})
assert abs(steep.x - x_steep) < 1e-4
for r in (0.1, 2.0, 10.0, 80.0):
    root = brentq(lambda x: rate(x) - r, 1e-3, 1, xtol=1e-13)
    assert abs(root - conversion_for(r)) < 1e-9


# Dose response and contrast.
def conversion(dose, strength=K, order=1):
    acid = -np.expm1(-C * dose)
    return -np.expm1(-strength * acid**order)


def dose_slope(dose, strength=K, order=1):
    up = conversion(dose * np.exp(eps), strength, order)
    down = conversion(dose * np.exp(-eps), strength, order)
    return np.log(up / down) / (2 * eps)


def thickness_left(dose):
    return 1 - rate(conversion(dose)) * dev_time / film


dose_clear = brentq(thickness_left, 0.1, 100, xtol=1e-12)
contrast_num = -(thickness_left(dose_clear * np.exp(eps))
                 - thickness_left(dose_clear * np.exp(-eps))) / (2 * eps)
r_clear = film / dev_time
x_clear = conversion_for(r_clear)
h_clear = -np.log(1 - x_clear) / K
dose_formula = -np.log(1 - h_clear) / C
g_clear = (K * h_clear * (1 - x_clear) / x_clear
           * C * dose_formula * (1 - h_clear) / h_clear)
contrast = log_slope(x_clear) * g_clear
assert abs(dose_clear - dose_formula) < 1e-8
assert abs(contrast_num - contrast) < 1e-4

# Proportional resist: contrast equals g, below one for first order in acid.
doses = np.geomspace(0.1, 100, 300)
g_largest = max(dose_slope(doses, k).max() for k in (0.5, 2.0, 8.0))
assert g_largest < 1
g_second = dose_slope(1.0, K, 2)
assert g_second > 1

# Worked example.
p = rate(1.0)
x_low, x_high = conversion_for(0.1), conversion_for(10.0)
bright, dark = 0.6, 0.3
t_bright = film / rate(bright)
dark_loss = rate(dark) * t_bright
dark_loss_prop = film * dark / bright
assert x_high / x_low < 2 and rate(x_high) / rate(x_low) > 99
assert dark_loss < 0.01 * dark_loss_prop

print(f"exponent n = {n}, steepest point x_i = {x_steep}")
print(f"Rmax = {r_max} nm/s, Rmin = {r_min} nm/s")
print(f"film = {film} nm, development time = {dev_time} s")
print(f"C = {C} cm^2/mJ, K = {K}")
print(f"a = {a:.6f}")
print(f"proportional constant P = {p:.2f} nm/s")
print("x | R (nm/s) | P*x (nm/s) | s | surface/bulk developer")
for x in (0.1, 0.2, 0.3, 0.4, 0.5, 0.6, 0.7, 0.8, 1.0):
    print(f"{x:.1f} | {rate(x):.5f} | {p*x:.2f} | {log_slope(x):.3f}"
          f" | {a/(a+x**n):.5f}")
print(f"chain test: window = {window}, x = {x_chain:.4f}")
print(f"independent groups: counted {frac_single:.4f}, "
      f"formula {form_single:.4f}")
print(f"blocks of {window}: counted {frac_block:.4f}, "
      f"formula {form_block:.4f}")
print(f"x at R = 0.1 nm/s: {x_low:.4f}")
print(f"x at R = 10 nm/s: {x_high:.4f}")
print(f"ratio of these x: {x_high/x_low:.3f}")
print(f"R(0.6)/R(0.3) = {rate(bright)/rate(dark):.1f}")
print(f"time to clear at x = 0.6: {t_bright:.3f} s")
print(f"dark loss (x = 0.3) at that time: {dark_loss:.4f} nm")
print(f"dark loss, proportional law: {dark_loss_prop:.1f} nm")
print(f"dark loss after full {dev_time:.0f} s: {rate(dark)*dev_time:.3f} nm")
print(f"clearing rate = {r_clear:.2f} nm/s")
print(f"x at clearing = {x_clear:.4f}")
print(f"acid h at clearing = {h_clear:.4f}")
print(f"clearing dose = {dose_clear:.3f} mJ/cm^2")
print(f"s at clearing = {log_slope(x_clear):.3f}")
print(f"g at clearing = {g_clear:.4f}")
print(f"contrast, formula = {contrast:.4f}")
print(f"contrast, from thickness curve = {contrast_num:.4f}")
print(f"proportional law clearing at same dose: contrast = "
      f"{dose_slope(dose_clear):.4f}")
print(f"largest g found, first order in acid = {g_largest:.4f}")
print(f"g at 1 mJ/cm^2, second order in acid = {g_second:.4f}")
print(f"rate factor for 5% relative rise of x at clearing = "
      f"{rate(1.05*x_clear)/rate(x_clear):.3f}")
print("verified")
```

Output:

```
exponent n = 12, steepest point x_i = 0.6
Rmax = 100.0 nm/s, Rmin = 0.01 nm/s
film = 60.0 nm, development time = 30.0 s
C = 0.05 cm^2/mJ, K = 2.0
a = 0.002573
proportional constant P = 100.01 nm/s
x | R (nm/s) | P*x (nm/s) | s | surface/bulk developer
0.1 | 0.01000 | 10.00 | 0.000 | 1.00000
0.2 | 0.01016 | 20.00 | 0.189 | 1.00000
0.3 | 0.03071 | 30.00 | 8.090 | 0.99979
0.4 | 0.65960 | 40.00 | 11.741 | 0.99352
0.5 | 8.69991 | 50.01 | 10.947 | 0.91332
0.6 | 45.96124 | 60.01 | 6.499 | 0.54167
0.7 | 84.55382 | 70.01 | 1.881 | 0.15673
0.8 | 96.64949 | 80.01 | 0.433 | 0.03608
1.0 | 100.01000 | 100.01 | 0.031 | 0.00257
chain test: window = 4, x = 0.3935
independent groups: counted 0.0241, formula 0.0240
blocks of 4: counted 0.2151, formula 0.2145
x at R = 0.1 nm/s: 0.3391
x at R = 10 nm/s: 0.5064
ratio of these x: 1.494
R(0.6)/R(0.3) = 1496.8
time to clear at x = 0.6: 1.305 s
dark loss (x = 0.3) at that time: 0.0401 nm
dark loss, proportional law: 30.0 nm
dark loss after full 30 s: 0.921 nm
clearing rate = 2.00 nm/s
x at clearing = 0.4396
acid h at clearing = 0.2896
clearing dose = 6.837 mJ/cm^2
s at clearing = 11.703
g at clearing = 0.6192
contrast, formula = 7.2467
contrast, from thickness curve = 7.2467
proportional law clearing at same dose: contrast = 0.6192
largest g found, first order in acid = 0.9963
g at 1 mJ/cm^2, second order in acid = 1.9458
rate factor for 5% relative rise of x at clearing = 1.764
verified
```
